# Where dissolved oxidant goes after sudden evacuation of a growing oxide, part 2

An oxide film on silicon grows by diffusion of dissolved oxidant until the gas is removed at $t=0$. We seek the share $f=Q_i/S$ of the dissolved oxidant that still reaches silicon. Here $S$ is the amount dissolved per area at $t=0$, and $Q_i$ is the time integral of the flux $J_i$ into silicon after that.

The film occupies $0<x<L$, with gas at $x=0$ and silicon at $x=L$. The concentration $C(x,t)$ obeys $\partial C/\partial t=D\,\partial^2C/\partial x^2$, with $J_i=-D\,\partial C/\partial x$ at $x=L$. $C^*$ is the concentration in equilibrium with the growth gas, at pressure $p$ and temperature $T$. $N$ is the number of oxidant molecules used per oxide volume, so $N\,dL/dt=J_i$, and $B=2DC^*/N$.

Part 9 introduced a reaction velocity $k$ and an exchange velocity $h$:

$$J_i=kC(L,t),\qquad J_0=h\,[C_g(t)-C(0,t)],$$

$$u=\frac{x}{L},\qquad a=\frac{D}{kL},\qquad b=\frac{D}{hL}.$$

$J_0$ enters at the outer surface, and $C_g$ is the concentration in equilibrium with the gas at that moment. The growth profile and dissolved amount are

$$C=C^*\,\frac{1+a-u}{1+a+b},\qquad S=C^*L\,\frac{\tfrac12+a}{1+a+b}.$$

The weight and the identity of part 9 are

$$w=\frac{b+u}{1+a+b},\qquad \frac{d}{dt}\int_0^L wC\,dx=-J_i+\frac{D\,C_g(t)}{L(1+a+b)}.$$

In the ideal film, $a=b=0$, $S=C^*L/2$, $Q_i=C^*L/6$, $f=1/3$, and the mean depth is $\langle x\rangle=L/3$.

Part 4: a molecule walking at random from depth $x$ reaches silicon first with probability $\varphi(x)=x/L$; averaging gives one third.

Part 6: $\operatorname{erfc}[x/(2\sqrt{Dt})]$ solves the diffusion equation.

Part 7, the example: O₂ at $T=1373$ K and $p=760$ Torr, $L=1000$ nm, $D=1.5\times10^{-8}$ cm²/s, $C^*=5\times10^{16}$ cm⁻³, $N=2.2\times10^{22}$ cm⁻³, $L^2/D=667$ ms. Ideally, $S=2.5\times10^{12}$ cm⁻², $Q_i=8.3\times10^{11}$ cm⁻², and the added oxide is $3.8\times10^{-4}$ nm. The interface flux falls by 1% after 26 ms; half the outer share has gone at 20 ms. Half the interface share has arrived after 59 ms, 99% after 324 ms; the late time constant is 68 ms.

**The share.** After ideal evacuation $C_g=0$, and $Q_i$ equals the initial weighted content:

$$Q_i=\frac{C^*L}{(1+a+b)^2}\int_0^1(1+a-u)(b+u)\,du .$$

The integral is

$$(1+a)b+\frac{1+a}{2}-\frac b2-\frac13=b\left(\tfrac12+a\right)+\frac{1+3a}{6}.$$

Division by $S$ removes one factor $1+a+b$ and divides the integral by $\tfrac12+a$:

$$f=\frac{1}{1+a+b}\left[b+\frac{1+3a}{3(1+2a)}\right].$$

For $a=1$ and $b=0.5$ the formula gives $f=(0.5+4/9)/2.5=0.378$. Time integration of the diffusion equation with these boundary laws agreed with the formula to within $10^{-4}$.

## 10. The interface reaction and the surface barrier compared

Set $b=0$. Since $(1+a)(1+2a)=1+3a+2a^2$,

$$f=\frac{1+3a}{3(1+a)(1+2a)}=\frac13\left[1-\frac{2a^2}{(1+a)(1+2a)}\right].$$

There is no term linear in $a$. Two effects cancel at that order. A slower reaction raises the concentration near silicon, so the mean depth rises from $L/3$ to

$$\frac{\langle x\rangle}{L}=\frac{1+3a}{3(1+2a)}\simeq\frac13(1+a).$$

It also lowers the chance that a molecule at a given depth is consumed, from $u$ to $u/(1+a)$. The two factors compensate to first order.

When $a$ is large, growth is limited by the reaction. The dissolved oxidant is then almost uniform, and $f\simeq1/(2a)$. Nearly all of it escapes.

Now set $a=0$ instead:

$$f=\frac13\,\frac{1+3b}{1+b}\simeq\frac13(1+2b).$$

A surface barrier changes the share at first order and raises it, because molecules that reach the outer surface are partly returned to the film. For $b\to\infty$ the surface is closed and everything goes to silicon.

For the example take the rough value $k=3\times10^{-3}$ cm/s. The reaction length is $D/k=5\times10^{-6}$ cm $=50$ nm, so $a=50/1000=0.05$. The relative change of the share is

$$-\frac{2(0.05)^2}{(1.05)(1.10)}=-0.0043,$$

and $f=0.332$. The dissolved amount changes more than the share: it rises from $2.50\times10^{12}$ to $2.62\times10^{12}$ cm⁻². The delivered amount $Q_i=fS=C^*L(1+3a)/[6(1+a)^2]$ therefore does change at first order in $a$, here by $+4\%$, to $8.7\times10^{11}$ cm⁻². The times of part 7 lengthen by about 10%: the late time constant becomes 74 ms, half of the interface amount has arrived after 65 ms and 99% of it after 357 ms. With $D$ and $k$ held fixed, a 100 nm film has $a=0.5$ and $f=0.278$, and a 30 nm film has $a=1.67$ and $f=0.173$. The one-third result belongs to films much thicker than the reaction length. That length depends on the crystal face, roughly 40 nm for (111) and 70 nm for (100) silicon at this temperature, which moves the 100 nm share between about 0.29 and 0.25.

How large may the surface barrier be? A 1% increase of the share, relative to one third, requires $(1+3b)/(1+b)=1.01$, hence $b=0.01/1.99=0.0050$. The corresponding exchange velocity is $h=D/(bL)=0.030$ cm/s.

This can be expressed as a probability per gas collision. Let $m$ be the mass of an O₂ molecule and $k_B$ Boltzmann's constant. A gas of number density $p/(k_BT)$ strikes a surface at the rate

$$Z=\frac{p}{k_BT}\int_0^\infty v\,\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv=\frac{p}{k_BT}\sqrt{\frac{k_BT}{2\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}}.$$

For O₂ at 1373 K and 760 Torr this is $1.27\times10^{23}$ cm⁻² s⁻¹. In equilibrium as many molecules enter the oxide as leave it. If a fraction $s$ of the collisions leads to dissolution, then $sZ=hC^*$, and

$$s=\frac{0.0298\times5\times10^{16}}{1.27\times10^{23}}=1.2\times10^{-8}.$$

For this 1000 nm film the barrier changes the share by less than 1% if more than about one collision in $10^8$ leads to dissolution. A 100 nm film needs about one in $10^7$. The model does not supply $s$ itself. The estimate also assumes that $h$ is the same before and after evacuation.

## 11. Finite pumping time

Suppose that the oxidant pressure decays exponentially with a time constant $t_p$, and that the dissolved equilibrium concentration is proportional to the pressure. Then $C_g=C^*e^{-t/t_p}$, and its time integral is $C^*t_p$. The identity of part 9, integrated until the film is empty, gives

$$Q_i=\int_0^L wC(x,0)\,dx+\frac{DC^*t_p}{L(1+a+b)}.$$

For $a=b=0$,

$$Q_i=\frac{C^*L}{6}+\frac{DC^*t_p}{L}=\frac{C^*L}{6}\left(1+\frac{6Dt_p}{L^2}\right).$$

The extra term equals the old steady flux $DC^*/L$ flowing for a time $t_p$. Evacuation is sudden when

$$t_p\ll\frac{L^2}{6D}=\frac{667\ \text{ms}}{6}=111\ \text{ms}.$$

An excess of no more than 1% requires $t_p\le1.1$ ms. These limits concern the total $Q_i$. The early times of part 7 need $t_p$ well below 20 ms: at $t_p=10$ ms the net escape reaches $C^*L/6$ after 37 ms instead of 20 ms, and the interface flux falls by 1% after 32 ms instead of 26 ms.

With $t_p=10$ ms, the arrivals divided by the initially dissolved amount are

$$\frac{Q_i}{S}=\frac13+\frac{2Dt_p}{L^2}=\frac13+\frac{2\times10}{667}=0.363 .$$

When the finite reaction rate is included, the pumping term divided by $S$ becomes $(Dt_p/L^2)/(\tfrac12+a)=0.015/0.55=0.027$, and the total is $0.332+0.027=0.359$. Time integration with $a=0.05$ and the same pumping constant agreed with this formula to within $10^{-4}$.

With $t_p=10$ s, the excess is 90 times the ideal amount. Nearly all the oxide formed after the start of pumping then comes from gas that entered the film during pumping. Its thickness is $90\times3.8\times10^{-4}\ \text{nm}=0.034$ nm, still a small amount.

The net escape for $a=b=0$ is

$$S-Q_i=\frac{C^*L}{3}-\frac{DC^*t_p}{L}.$$

It changes sign at $t_p=L^2/(3D)=222$ ms. For slower pumping, more oxidant enters through the outer surface after $t=0$ than leaves through it.

These statements concern net amounts. If one marks the molecules that are in the film at $t=0$ and asks which face each of them touches first, the argument of part 4 still applies for $a=b=0$. The walk of a marked molecule inside the film does not depend on the gas, so one third touches silicon first at any pumping speed. A net measurement, such as the added oxide, does not separate these molecules from later arrivals.

Residual gas acts in a similar way. At a constant residual oxygen pressure $p_r$, the steady flux is $(DC^*/L)(p_r/p)$. It supplies another $C^*L/6$ in the time

$$t_r=\frac{L^2}{6D}\,\frac{p}{p_r}.$$

For $p_r=10^{-3}$ Torr this is $0.111\ \text{s}\times7.6\times10^5=8.4\times10^4$ s, or 23.5 h. Residual gas at this pressure is unimportant while the film empties. The 23.5 h is a figure of the model: at 1373 K the equilibrium SiO pressure over silicon and silica is estimated at a few times $10^{-2}$ Torr, above $p_r$, so over such times decomposition of the oxide may compete with growth wherever SiO can escape. The model does not describe this.

## 12. Motion of the interface

The arriving oxidant thickens the film, so the boundary $x=L$ moves. Fix the coordinate to the existing oxide. New oxide forms on the silicon side, and the old oxide is carried outward as a rigid body. In this frame the outer surface stays at $x=0$ and the interface moves as $L(t)$, with $N\,dL/dt=J_i$. Take perfect absorption and no surface barrier.

Consider the first moment $M=\int_0^{L(t)}xC\,dx$. The moving upper limit contributes $L\,(dL/dt)\,C(L,t)$, which is zero because $C(L,t)=0$. The rest follows by parts, with $C(0,t)=0$ after evacuation:

$$\frac{dM}{dt}=D\left[x\frac{\partial C}{\partial x}\right]_0^L-D[C]_0^L=-L\,J_i=-NL\frac{dL}{dt}=-\frac N2\frac{d(L^2)}{dt}.$$

Integrate until the film is empty, with $L_0$ and $L_f$ the initial and final thickness and $M_0$ the initial moment:

$$L_f^2=L_0^2+\frac{2M_0}{N}.$$

Within this moving-boundary model no approximation has been made. The share is $f=N(L_f-L_0)/S$.

To find the size of the correction, one needs the growth profile beyond the straight line. Let $t'$ be the time since growth began at zero thickness, and let $\varepsilon=C^*/N$. The function

$$C=C^*\left[1-\frac{\operatorname{erf}\left(x/2\sqrt{Dt'}\right)}{\operatorname{erf}\lambda}\right],\qquad L=2\lambda\sqrt{Dt'},$$

solves the diffusion equation, as the error function did in part 6, and has the right boundary values. The growth condition $N\,dL/dt'=J_i$ reads

$$N\lambda\sqrt{\frac{D}{t'}}=C^*\sqrt{\frac{D}{\pi t'}}\;\frac{e^{-\lambda^2}}{\operatorname{erf}\lambda}
\quad\Rightarrow\quad \sqrt\pi\,\lambda\,e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon .$$

For small $\lambda$, $\operatorname{erf}\lambda\simeq(2/\sqrt\pi)(\lambda-\lambda^3/3)$. To leading order $2\lambda^2=\varepsilon$, which reproduces $L^2=4\lambda^2Dt'=Bt'$. The profile to first order in $\varepsilon$ is

$$\frac{C}{C^*}=1-\frac{u-\lambda^2u^3/3}{1-\lambda^2/3}\simeq1-u-\frac\varepsilon6(u-u^3).$$

The scaled content and moment are

$$m_0=\frac{S}{C^*L_0}=\frac12-\frac\varepsilon6\left(\frac12-\frac14\right)=\frac12-\frac\varepsilon{24},$$

$$m_1=\frac{M_0}{C^*L_0^2}=\frac16-\frac\varepsilon6\left(\frac13-\frac15\right)=\frac16-\frac\varepsilon{45}.$$

The thickness law is $L_f/L_0=\sqrt{1+2\varepsilon m_1}\simeq1+\varepsilon m_1-\varepsilon^2m_1^2/2$. Hence

$$f=\frac{L_f/L_0-1}{\varepsilon m_0}\simeq\frac{m_1-\varepsilon m_1^2/2}{m_0}\simeq2\left(\frac16-\frac\varepsilon{45}-\frac\varepsilon{72}\right)\left(1+\frac\varepsilon{12}\right).$$

The terms linear in $\varepsilon$ are $-2/45-1/36+1/36=-2/45$, so

$$f\simeq\frac13-\frac{2}{45}\,\frac{C^*}{N}.$$

In the example $C^*/N=2.3\times10^{-6}$, and the share shifts by $-1.0\times10^{-7}$. Interface motion is negligible here. A test needs a much larger ratio. At $C^*/N=0.3$, a calculation on a grid that stretches with the film gave $f=0.3212$, and the moment law with the full similarity profile gave the same value. The first-order formula gives 0.3200 there. The difference comes from higher orders in $C^*/N$.

## 13. The model beside real oxidation

The parameters describe dry thermal oxidation of silicon near 1100 °C. They give $B=0.0245$ µm²/h, the usual order of magnitude for this process. With the finite reaction rate, $dL/dt=DC^*/[N(L+D/k)]$, so a film of thickness $L$ needs the time $(L^2+2LD/k)/B=1.1/0.0245\approx45$ h. The film of the example thus takes almost two days to grow. Growth in steam lies outside the model, because water reacts with the silica network. Sudden evacuation is a demanding assumption: for this film the pumping time constant must stay well below 111 ms. If it is several seconds, the net arrivals exceed $C^*L/6$ many times over, by the factor found in part 11. For thin dry oxides the reaction rate also matters, and the linear-parabolic law itself underestimates growth in the first few tens of nanometres, so the 30 nm value is a property of the model only. The interface reaction was taken as first order, while the linear rate constant of dry oxidation grows more slowly than the pressure. A law $J_i\propto C^{0.75}$ with the same initial flux and interface concentration gives shares of 0.334 at 1000 nm and 0.294 at 100 nm, in place of 0.332 and 0.278. If the law is matched instead to the flux $kC^*$ at $C=C^*$, as for a $k$ taken from the linear rate constant, the shares are 0.334 and 0.310. The diffusivity was taken as uniform; if it falls linearly to half its value towards silicon, the ideal share is 0.297. Also left out are these effects: decomposition of the oxide into volatile SiO in vacuum at high temperature, trapping of oxidant in the oxide, and cooling, which changes $D/k$ as well as $D$. The numerical output lists the input values and the main results.

## Computed results

```
TESTS (scaled)
interface share, finite volumes: 0.33335
outer share, finite volumes: 0.66665
interface share, random walk: 0.334
same, uniform initial profile: 0.5
moving film, C*/N used in test: 0.3
moving film, share simulated: 0.3212
moving film, share from moment law: 0.3212
INPUTS (rough typical values)
temperature: 1373 K
oxygen pressure: 760 Torr
oxide thickness L: 1000 nm
diffusivity D: 1.5e-08 cm2/s
dissolved concentration C*: 5e+16 cm-3
O2 used per oxide volume N: 2.2e+22 cm-3
reaction velocity k: 0.003 cm/s
IDEAL RESULT
parabolic constant B: 0.0245 um2/h
time to grow film, with finite k: 44.8 h
dissolved amount C*L/2: 2.5e+12 cm-2
reaches silicon C*L/6: 8.333e+11 cm-2
escapes C*L/3: 1.667e+12 cm-2
added oxide thickness: 0.000379 nm
diffusion time L^2/D: 0.667 s
interface flux down by 1% at: 26.3 ms
half of outer share gone at: 20.4 ms
half of interface share in at: 58.8 ms
99% of interface share in at: 324 ms
NEGLECTED EFFECTS
reaction length D/k: 50 nm
a = D/(kL): 0.05
interface share with finite k, L = 1000 nm: 0.3319
interface share with finite k, L = 100 nm: 0.2778
interface share with finite k, L = 30 nm: 0.1731
dissolved amount with finite k: 2.619e+12 cm-2
C*/N: 2.27e-06
share shift by moving interface: -1.01e-07
b that raises share by 1%: 0.00503
exchange velocity h at that b: 0.0298 cm/s
O2 impingement rate: 1.27e+23 cm-2 s-1
entry probability at that h: 1.17e-08
limit time L^2/(6D) for pumping: 111 ms
pumping time for 1% excess: 1.11 ms
fast pumping time constant: 10 ms
share, fast pumping, k infinite: 0.3633
share, fast pumping, finite k: 0.3592
slow pumping time constant: 10 s
excess / ideal arrivals, slow pumping: 90
extra oxide from slow pumping: 0.0341 nm
residual oxygen pressure: 0.001 Torr
time for residual gas to supply C*L/6: 23.5 h
```
